# Real-orbital Bethe-Salpeter equation: symmetric reduction and normalized amplitudes: a numerical check

```python
"""
Result under test: for real symmetric A, B with A-B positive definite,
    A X + B Y = Omega X,   B X + A Y = -Omega Y
reduces to M Z = Omega^2 Z, M = (A-B)^(1/2) (A+B) (A-B)^(1/2), and
    X+Y = Omega^(-1/2) (A-B)^(1/2) Z,  X-Y = Omega^(1/2) (A-B)^(-1/2) Z
has the norm X.X - Y.Y = 1 when Z.Z = 1 and Omega > 0.
A, B: resonant and coupling matrices of the static Bethe-Salpeter problem;
X, Y: excitation and de-excitation amplitudes; W: screened interaction.
Example: Be atom, cc-pVDZ, Hartree-Fock orbitals and orbital energies,
static RPA screening. Atomic units are used inside the program.
"""
import numpy as np
from scipy.linalg import eigh, eig
from scipy.constants import physical_constants
from pyscf import gto, scf, tdscf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def reduce_problem(A, B):
    """Return root and inverse root of A-B, M, Omega^2 and Z."""
    values, vectors = eigh(A - B)
    assert values.min() > 0, "A-B must be positive definite"
    root = (vectors * np.sqrt(values)) @ vectors.T
    inverse_root = (vectors / np.sqrt(values)) @ vectors.T
    M = root @ (A + B) @ root
    M = 0.5 * (M + M.T)
    omega2, Z = eigh(M)
    return root, inverse_root, M, omega2, Z


def amplitudes(A, B):
    """Return Omega, X+Y and X-Y for a stable problem."""
    root, inverse_root, _, omega2, Z = reduce_problem(A, B)
    assert omega2.min() > 0, "A+B must be positive definite"
    omega = np.sqrt(omega2)
    return omega, root @ Z / np.sqrt(omega), inverse_root @ Z * np.sqrt(omega)


def full_matrix(A, B):
    return np.block([[A, B], [-B, -A]])


# ---------- Be atom: orbitals with definite angular character ----------
mol = gto.M(atom="Be 0 0 0", basis="cc-pvdz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.conv_tol_grad = 1e-8
mf.max_cycle = 100
mf.kernel()
assert mf.converged
fock, overlap = mf.get_fock(), mf.get_ovlp()
groups = {}
for k, label in enumerate(mol.ao_labels(fmt=None)):
    groups.setdefault((label[2][-1], label[3]), []).append(k)
orbitals = []
for character, rows in groups.items():
    block = np.ix_(rows, rows)
    energies, vectors = eigh(fock[block], overlap[block])
    for energy, vector in zip(energies, vectors.T):
        column = np.zeros(mol.nao)
        column[rows] = vector
        orbitals.append((energy, character, column))
orbitals.sort(key=lambda item: item[0])
e = np.array([item[0] for item in orbitals])
C = np.array([item[2] for item in orbitals]).T
assert np.allclose(e, np.sort(mf.mo_energy), atol=1e-6)
n, no = len(e), mol.nelectron // 2
nv = n - no
o, v = slice(0, no), slice(no, n)
z_ao = mol.intor("int1e_r")[2]
z_virtuals = [a for a in range(no, n) if orbitals[a][1] == ("p", "z")]
for a in z_virtuals:                       # fix the arbitrary orbital signs
    if C[:, 1] @ z_ao @ C[:, a] < 0:
        C[:, a] *= -1
dipole = (C.T @ z_ao @ C)[o, v].ravel()
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                C, C, C, C, optimize=True)
gap = (e[None, v] - e[o, None]).ravel()

# ---------- static RPA screening, checked by its Dyson equation ----------
npair = no * nv
coulomb = eri[o, v, o, v].reshape(npair, npair)
coupling = eri[:, :, o, v].reshape(n * n, npair)
W = eri.reshape(n * n, n * n) - 4 * coupling @ np.linalg.solve(
    np.diag(gap) + 4 * coulomb, coupling.T)
chi0 = np.zeros((n, n))
chi0[o, v] = -4 / gap.reshape(no, nv)
v_pair = eri.reshape(n * n, n * n)
W_dyson = np.linalg.solve(np.eye(n * n) - v_pair * chi0.ravel(), v_pair)
assert np.allclose(W, W_dyson, atol=1e-8)
W = W.reshape(n, n, n, n)


def build(interaction, kappa):
    """A and B; kappa = 2 for singlets, 0 for triplets."""
    exchange = kappa * eri[o, v, o, v]
    A = exchange - interaction[o, o, v, v].transpose(0, 2, 1, 3)
    B = exchange - interaction[o, v, o, v].transpose(0, 3, 2, 1)
    return (A.reshape(npair, npair) + np.diag(gap), B.reshape(npair, npair))


# ---------- matrix elements with bare interaction: two outside checks -----
A_bare, B_bare = build(eri, 2)
mf.mo_coeff, mf.mo_energy = C, e
mf.mo_occ = np.array([2.0] * no + [0.0] * nv)
A_ref, B_ref = tdscf.TDHF(mf).get_ab()
assert np.allclose(A_bare, A_ref.reshape(npair, npair), atol=1e-6)
assert np.allclose(B_bare, B_ref.reshape(npair, npair), atol=1e-6)


def mean_z(field):
    calc = scf.RHF(mol)
    core = calc.get_hcore() + field * z_ao
    calc.get_hcore = lambda *args: core
    calc.conv_tol, calc.conv_tol_grad, calc.max_cycle = 1e-13, 1e-8, 100
    calc.kernel()
    assert calc.converged
    return np.sum(calc.make_rdm1() * z_ao)


field = 2e-4
alpha_field = -(mean_z(field) - mean_z(-field)) / (2 * field)
om_bare, plus_bare, _ = amplitudes(A_bare, B_bare)
alpha_states = np.sum(4 * (dipole @ plus_bare) ** 2 / om_bare)
# relative tolerance covers the cubic field response and SCF convergence
assert np.isclose(alpha_field, alpha_states, rtol=2e-4)

# ---------- full screened singlet problem ----------
A_all, B_all = build(W, 2)
om_all, plus_all, minus_all = amplitudes(A_all, B_all)
X_all, Y_all = (plus_all + minus_all) / 2, (plus_all - minus_all) / 2
V_all = np.vstack([X_all, Y_all])
metric = np.diag([1.0] * npair + [-1.0] * npair)
direct = eig(full_matrix(A_all, B_all), right=False)
assert np.max(np.abs(direct.imag)) < 1e-7
assert np.allclose(np.sort(direct.real)[npair:], om_all, atol=1e-7)
assert np.allclose(full_matrix(A_all, B_all) @ V_all, V_all * om_all, atol=1e-8)
assert np.allclose(V_all.T @ metric @ V_all, np.eye(npair), atol=1e-8)
partner = np.vstack([Y_all, X_all])
assert np.allclose(full_matrix(A_all, B_all) @ partner, -partner * om_all,
                   atol=1e-8)
assert np.allclose(partner.T @ metric @ partner, -np.eye(npair), atol=1e-8)
assert np.allclose(partner.T @ metric @ V_all, 0, atol=1e-8)
assert np.allclose(plus_all @ minus_all.T, np.eye(npair), atol=1e-8)
K = np.block([[A_all, B_all], [B_all, A_all]])
source = np.concatenate([dipole, dipole])
for z in (0.0, 0.3j, 1.1j):
    by_solve = 2 * source @ np.linalg.solve(K - z * metric, source)
    by_states = np.sum(4 * om_all * (dipole @ plus_all) ** 2
                       / (om_all ** 2 - z ** 2))
    assert np.isclose(by_solve, by_states, rtol=1e-8)
assert np.all(om_all <= eigh(A_all, eigvals_only=True) + 1e-10)

# ---------- p_z sector: decoupling, direct amplitudes, strengths ----------
sector = [i * nv + a - no for i in range(no) for a in z_virtuals]
others = [p for p in range(npair) if p not in sector]
for matrix in (A_all, B_all):
    assert np.max(np.abs(matrix[np.ix_(sector, others)])) < 1e-8
pick = np.ix_(sector, sector)
A, B, d = A_all[pick], B_all[pick], dipole[sector]
m = len(sector)
omega, plus, minus = amplitudes(A, B)
ev, vec = eig(full_matrix(A, B))
order = [k for k in np.argsort(ev.real) if ev[k].real > 0]
X_dir, Y_dir = vec[:m, order].real, vec[m:, order].real
norm = np.sqrt(np.sum(X_dir ** 2 - Y_dir ** 2, axis=0))
plus_dir, minus_dir = (X_dir + Y_dir) / norm, (X_dir - Y_dir) / norm
sign = np.sign(np.sum(plus_dir * plus, axis=0))
assert np.allclose(plus_dir * sign, plus, atol=1e-7)
assert np.allclose(minus_dir * sign, minus, atol=1e-7)
strength = 4 * omega * (d @ plus) ** 2
strength_direct = 4 * ev[order].real * (d @ plus_dir) ** 2
sum_matrix = 4 * d @ (A - B) @ d
assert np.isclose(strength_direct.sum(), sum_matrix, rtol=1e-8)
omega_tda, X_tda = eigh(A)
strength_tda = 4 * omega_tda * (d @ X_tda) ** 2
unit_length_strength = strength[0] / np.sum(plus[:, 0] ** 2)


def second_order_shift(coupling_matrix):
    w, x = omega_tda[0], X_tda[:, 0]
    right = coupling_matrix @ x
    return -right @ np.linalg.solve(A + w * np.eye(m), right)


small = 0.02
true_shift = amplitudes(A, small * B)[0][0] - omega_tda[0]
assert np.isclose(true_shift, second_order_shift(small * B), rtol=1e-2)

# ---------- triplets: sign of Omega^2 ----------
triplet = {}
for name, interaction in (("screened", W), ("bare", eri)):
    At, Bt = (matrix[pick] for matrix in build(interaction, 0))
    w2 = reduce_problem(At, Bt)[3]
    squares = np.sort((eig(full_matrix(At, Bt), right=False) ** 2).real)
    assert np.allclose(squares[::2], w2, atol=1e-7)
    triplet[name] = (eigh(At + Bt, eigvals_only=True)[0], w2[0],
                     eigh(At, eigvals_only=True)[0])

# ---------- random matrices: instability count and Tamm-Dancoff bound -----
rng = np.random.default_rng(7)
for trial in range(40):
    size, negative = 6, trial % 4
    R = rng.normal(size=(size, size))
    difference = R @ R.T / size + 0.3 * np.eye(size)
    Q = np.linalg.qr(rng.normal(size=(size, size)))[0]
    spectrum = rng.uniform(0.5, 3.0, size)
    spectrum[:negative] *= -1
    total = (Q * spectrum) @ Q.T
    Ar, Br = (total + difference) / 2, (total - difference) / 2
    roots = eig(full_matrix(Ar, Br), right=False)
    imaginary = np.sum((np.abs(roots.real) < 1e-7) & (roots.imag > 1e-4))
    assert imaginary == negative
    if negative == 0:
        positive = np.sort(roots.real)[size:]
        assert np.all(positive <= eigh(Ar, eigvals_only=True) + 1e-9)

# ---------- hand-sized problem: only 2s -> two p_z orbitals ----------
# 1s pairs are left out of A and B but still contribute to the screening in W
valence = [nv + a - no for a in z_virtuals]
assert len(valence) == 2
pick2 = np.ix_(valence, valence)
A2, B2, d2 = A_all[pick2], B_all[pick2], dipole[valence]
root2, inverse2, M2, w2, Z2 = reduce_problem(A2, B2)
Z2 = Z2 * np.sign(d2 @ root2 @ Z2)
om2 = np.sqrt(w2)
plus2, minus2 = root2 @ Z2 / np.sqrt(om2), inverse2 @ Z2 * np.sqrt(om2)
X2, Y2 = (plus2 + minus2) / 2, (plus2 - minus2) / 2
V2 = np.vstack([X2, Y2])
assert np.allclose(full_matrix(A2, B2) @ V2, V2 * om2, atol=1e-9)


def show(label, values, unit=""):
    numbers = " ".join(f"{x:.6f}" for x in np.atleast_1d(values))
    print(f"{label}: {numbers} {unit}".rstrip())


def upper(matrix):
    return matrix[np.triu_indices(2)]


print("Be, cc-pVDZ, HF orbitals, static RPA W; pairs 2s->p_z(1), 2s->p_z(2)")
print(f"Orbitals {n}, all pairs {npair}, p_z-sector pairs {m}")
show("Orbital energies 2s, p_z(1), p_z(2)", e[[1] + z_virtuals], "hartree")
print("1s pairs left out here but kept in W; symmetric matrices listed as 11 12 22")
show("A", upper(A2), "hartree")
show("B", upper(B2), "hartree")
show("A-B", upper(A2 - B2), "hartree")
show("A+B", upper(A2 + B2), "hartree")
show("Eigenvalues of A-B", eigh(A2 - B2, eigvals_only=True), "hartree")
show("Eigenvalues of A+B", eigh(A2 + B2, eigvals_only=True), "hartree")
show("(A-B)^(1/2)", upper(root2), "hartree^(1/2)")
show("(A-B)^(-1/2)", upper(inverse2), "hartree^(-1/2)")
show("M", upper(M2), "hartree^2")
show("Omega^2", w2, "hartree^2")
show("Omega", om2, "hartree")
show("Tamm-Dancoff energies", eigh(A2, eigvals_only=True), "hartree")
for k in range(2):
    show(f"State {k + 1} Z", Z2[:, k])
    show(f"State {k + 1} X+Y", plus2[:, k])
    show(f"State {k + 1} X-Y", minus2[:, k])
    show(f"State {k + 1} X", X2[:, k])
    show(f"State {k + 1} Y", Y2[:, k])
show("State 1 X.X, Y.Y, difference",
     [X2[:, 0] @ X2[:, 0], Y2[:, 0] @ Y2[:, 0],
      X2[:, 0] @ X2[:, 0] - Y2[:, 0] @ Y2[:, 0]])
show("State 1 squared length of X+Y", plus2[:, 0] @ plus2[:, 0])
print("Complete p_z sector, 1s included, singlet")
show("Full energies", omega, "hartree")
show("Tamm-Dancoff energies", omega_tda, "hartree")
show("Lowest full energy", omega[0] * HARTREE_EV, "eV")
show("Lowest Tamm-Dancoff energy", omega_tda[0] * HARTREE_EV, "eV")
show("Lowest shift, full minus TDA", omega[0] - omega_tda[0], "hartree")
show("Second-order estimate of shift", second_order_shift(B), "hartree")
show("Full oscillator strengths", strength)
show("Tamm-Dancoff oscillator strengths", strength_tda)
show("Sum of full strengths", strength.sum())
show("4 d.(A-B).d", sum_matrix)
show("Lowest strength if X+Y had unit length", unit_length_strength)
print("Triplet, complete p_z sector")
for name, (lowest_sum, lowest_square, lowest_tda) in triplet.items():
    show(f"{name} W: lowest eigenvalue of A+B", lowest_sum, "hartree")
    show(f"{name} W: lowest Omega^2", lowest_square, "hartree^2")
    show(f"{name} W: lowest Tamm-Dancoff energy", lowest_tda, "hartree")
print("Bare-interaction singlet polarizability")
show("From amplitudes", alpha_states, "bohr^3")
show("From finite field", alpha_field, "bohr^3")
print("every check passed")
```

It prints:

```
Be, cc-pVDZ, HF orbitals, static RPA W; pairs 2s->p_z(1), 2s->p_z(2)
Orbitals 14, all pairs 24, p_z-sector pairs 4
Orbital energies 2s, p_z(1), p_z(2): -0.309039 0.058259 0.350180 hartree
1s pairs left out here but kept in W; symmetric matrices listed as 11 12 22
A: 0.211543 0.002987 0.432400 hartree
B: 0.076115 -0.046635 0.047361 hartree
A-B: 0.135427 0.049622 0.385039 hartree
A+B: 0.287658 -0.043649 0.479761 hartree
Eigenvalues of A-B: 0.125925 0.394542 hartree
Eigenvalues of A+B: 0.278206 0.489213 hartree
(A-B)^(1/2): 0.364526 0.050481 0.618458 hartree^(1/2)
(A-B)^(-1/2): 2.774654 -0.226477 1.635410 hartree^(-1/2)
M: 0.037840 0.010320 0.181512 hartree^2
Omega^2: 0.037102 0.182249 hartree^2
Omega: 0.192620 0.426906 hartree
Tamm-Dancoff energies: 0.211502 0.432440 hartree
State 1 Z: 0.997456 -0.071282
State 1 X+Y: 0.820261 0.014280
State 1 X-Y: 1.221741 -0.150307
State 1 X: 1.021001 -0.068014
State 1 Y: -0.200740 0.082294
State 2 Z: 0.071282 0.997456
State 2 X+Y: 0.116833 0.949650
State 2 X-Y: -0.018372 1.055279
State 2 X: 0.049230 1.002465
State 2 Y: 0.067602 -0.052814
State 1 X.X, Y.Y, difference: 1.047069 0.047069 1.000000
State 1 squared length of X+Y: 0.673032
Complete p_z sector, 1s included, singlet
Full energies: 0.192421 0.426579 4.439777 4.731207 hartree
Tamm-Dancoff energies: 0.211306 0.432099 4.439927 4.731332 hartree
Lowest full energy: 5.236037 eV
Lowest Tamm-Dancoff energy: 5.749938 eV
Lowest shift, full minus TDA: -0.018885 hartree
Second-order estimate of shift: -0.017472 hartree
Full oscillator strengths: 1.423909 0.097395 0.258832 0.185040
Tamm-Dancoff oscillator strengths: 2.320387 0.008545 0.287152 0.206157
Sum of full strengths: 1.965176
4 d.(A-B).d: 1.965176
Lowest strength if X+Y had unit length: 2.114540
Triplet, complete p_z sector
screened W: lowest eigenvalue of A+B: 0.047428 hartree
screened W: lowest Omega^2: 0.006003 hartree^2
screened W: lowest Tamm-Dancoff energy: 0.087298 hartree
bare W: lowest eigenvalue of A+B: -0.008852 hartree
bare W: lowest Omega^2: -0.001180 hartree^2
bare W: lowest Tamm-Dancoff energy: 0.062882 hartree
Bare-interaction singlet polarizability
From amplitudes: 44.073383 bohr^3
From finite field: 44.073333 bohr^3
every check passed
```
